# Peak and Zero Crossing in Cyclic Oxidation with Oldest-Scale Spalling: test program

```python
"""Cyclic oxidation with spalling of the oldest scale to bare metal.

Result under test: with parabolic growth w = sqrt(k t) (oxygen mass per
area) and a fixed area fraction F of the oldest scale lost per cycle, the
continuum specimen mass curve peaks at n_p = 1/(F(2S-1)) and crosses zero
at 3 n_p if S >= 2; for 1 < S < 2 the ratio is 3 + 2(S-2)^2/(3(S-1)).

S    oxide mass / oxygen mass in the oxide
F    area fraction spalled per cycle;  n  cycle number;  u = n F
k    parabolic constant of oxygen uptake;  tau  hot time per cycle
m    growth exponent, w ~ t^m (parabolic: m = 1/2)
D    diffusion coefficient of aluminium in the alloy
The simulation follows every patch of scale and works with k tau = 1.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import erf


def simulate(S, spall, cycles, m=0.5, random_choice=False):
    """Return mass change, total oxygen uptake and original area left.

    spall(n) is the area fraction lost at the end of cycle n.
    """
    power = np.arange(cycles + 1, dtype=float) ** m
    growth = np.diff(power)              # uptake during the a-th cycle of life
    area = np.zeros(cycles + 1)          # indexed by the cycle of birth
    area[0] = 1.0
    mass = np.zeros(cycles + 1)
    uptake = np.zeros(cycles + 1)
    original = np.ones(cycles + 1)
    oldest = 0
    for n in range(1, cycles + 1):
        gain = area[:n] @ growth[:n][::-1]
        lost_area = spall(n)
        lost_oxygen = 0.0
        if random_choice:
            lost_oxygen = lost_area * (area[:n] @ power[1:n + 1][::-1])
            area[:n] *= 1.0 - lost_area
        else:
            remaining = lost_area
            while remaining > 1e-15:
                take = min(area[oldest], remaining)
                lost_oxygen += take * power[n - oldest]
                area[oldest] -= take
                remaining -= take
                if area[oldest] < 1e-15:
                    oldest += 1
        area[n] = lost_area
        uptake[n] = uptake[n - 1] + gain
        mass[n] = mass[n - 1] + gain - S * lost_oxygen
        original[n] = area[0]
    return mass, uptake, original


def peak_and_zero(mass):
    """Interpolated cycle numbers of the maximum and the later zero."""
    i = int(np.argmax(mass))
    left, top, right = mass[i - 1:i + 2]
    peak = i + 0.5 * (left - right) / (left - 2 * top + right)
    j = i + int(np.argmax(mass[i:] <= 0.0))
    assert j > i, "no zero crossing inside the simulated range"
    zero = j - 1 + mass[j - 1] / (mass[j - 1] - mass[j])
    return peak, zero


def continuum_mass(u, S):
    """Derived curve in units of sqrt(k tau / F)."""
    early = np.sqrt(u) - (2 * S - 1) / 3 * u ** 1.5
    late = 2 / 3 - (S - 1) * (u - 1 / 3)
    return np.where(u <= 1, early, late)


def ratio_formula(S):
    return 3.0 if S >= 2 else 3 + 2 * (S - 2) ** 2 / (3 * (S - 1))


# Standard atomic weights (inputs) and the oxide-to-oxygen mass ratios
O, AL, CR, SI, NI = 15.999, 26.982, 51.996, 28.085, 58.693
ratios_S = {
    "Al2O3": 1 + 2 * AL / (3 * O),
    "Cr2O3": 1 + 2 * CR / (3 * O),
    "NiO": 1 + NI / O,
    "SiO2": 1 + SI / (2 * O),
    "model S=1.5": 1.5,
}

print("Oxide: S, peak u, ratio zero/peak by formula, by simulation")
F_fine = 0.001
for name, S_ox in ratios_S.items():
    sim_mass, _, _ = simulate(S_ox, lambda n: F_fine, 2000)
    p, z = peak_and_zero(sim_mass)
    u_axis = np.arange(2001) * F_fine
    gap = np.max(np.abs(sim_mass * np.sqrt(F_fine)
                        - continuum_mass(u_axis, S_ox)))
    # whole-cycle corrections are of order F S
    assert gap < 3 * F_fine * S_ox
    assert abs(p * F_fine * (2 * S_ox - 1) - 1) < 0.005
    assert abs(z / p - ratio_formula(S_ox)) < 0.01
    print(f"  {name}: {S_ox:.4f}, {1 / (2 * S_ox - 1):.4f}, "
          f"{ratio_formula(S_ox):.4f}, {z / p:.4f}")

# Worked example: alumina former near 1200 C, rough typical values
S = ratios_S["Al2O3"]
F = 0.002                    # area fraction per cycle
k = 0.01                     # mg^2 cm^-4 h^-1
tau = 1.0                    # h
oxide_density = 3950.0       # mg/cm^3
alloy_density = 8000.0       # mg/cm^3
al_fraction = 0.05           # mass fraction of Al in the alloy
D_seconds = 5e-10            # cm^2/s
half_thickness = 0.15        # cm
D = D_seconds * constants.hour   # cm^2/h
unit = np.sqrt(k * tau)      # mg/cm^2

mass, uptake, original = simulate(S, lambda n: F, 1000)
peak, zero = peak_and_zero(mass)
n_p = 1 / (F * (2 * S - 1))
n_z = 3 * n_p
shift = 1 - F * S / 2        # first-order effect of whole cycles
assert abs(peak - n_p * shift) < 0.02
assert abs(zero - n_z * shift) < 0.02

height = 2 / 3 * np.sqrt(k * tau * n_p)
sim_height = unit * mass.max()
assert abs(sim_height / height - 1) < 0.005

slope = -(S - 1) * np.sqrt(k * tau * F)
sim_slope = unit * (mass[900] - mass[700]) / 200
assert abs(sim_slope / slope - 1) < 1e-6

n_int = int(round(zero))
left_formula = 1 - 3 / (2 * S - 1)
assert abs(original[n_int] - left_formula) < 2 * F

# Universal curve, at half the peak cycle and at twice the peak cycle
for x in (0.5, 2.0):
    sim_x = np.interp(x * peak, np.arange(1001), mass) / mass.max()
    assert abs(sim_x - (1.5 * x ** 0.5 - 0.5 * x ** 1.5)) < 0.002

# Inversion: F and k recovered from the simulated peak alone
F_back = 1 / ((2 * S - 1) * peak)
k_back = 9 * sim_height ** 2 / (4 * tau * peak)
assert abs(F_back / F - 1) < 0.01 and abs(k_back / k - 1) < 0.01

flat = np.where(mass > 0.99 * mass.max())[0]
thickness = S * np.sqrt(k * tau * n_z) / oxide_density * 1e4   # micrometre

# Aluminium consumed, and its concentration drop at the interface, averaged
# over the surface and with recession of the interface neglected. If the alloy
# shrinks by 0.28 cm^3 per gram of Al lost, the mean drop is about a tenth
# smaller; under freshly bared patches the local drop is larger than the mean.
u = n_int * F
al_used = (S - 1) * np.sqrt(k * tau / F) * (u ** 0.5 + u ** 1.5 / 3)
sim_al_used = (S - 1) * unit * uptake[n_int]
assert abs(sim_al_used / al_used - 1) < 0.003
drop = (S - 1) * np.sqrt(np.pi * k / D) * (1 + u / 2) / 2
steps = np.diff(uptake[:n_int + 1])
age = np.arange(n_int, 0, -1)            # cycles from start of step to now
kernel = 2 * (np.sqrt(age) - np.sqrt(age - 1)) / np.sqrt(np.pi * D * tau)
sim_drop = (S - 1) * unit * (steps @ kernel)
assert abs(sim_drop / drop - 1) < 0.005
al_start = alloy_density * al_fraction
reservoir = al_start * half_thickness
diffusion_length = 2 * np.sqrt(D * tau * n_int)
assert diffusion_length < half_thickness     # thick-alloy solution applies

# Variant: growth exponent 1/3 (cubic law)
m = 1 / 3
cubic, _, _ = simulate(S, lambda n: F_fine, 2000, m=m)
p3, z3 = peak_and_zero(cubic)
assert abs(z3 / p3 - (m + 1) / m) < 0.02
# The condition S >= 2 does not depend on the exponent
cubic_low, _, _ = simulate(1.5, lambda n: F_fine, 2500, m=m)
p3_low, z3_low = peak_and_zero(cubic_low)
assert z3_low / p3_low > (m + 1) / m + 0.05
cubic_edge, _, _ = simulate(2.0, lambda n: F_fine, 2000, m=m)
p3_edge, z3_edge = peak_and_zero(cubic_edge)
assert abs(z3_edge * F_fine - 1) < 0.005
assert abs(z3_edge / p3_edge - (m + 1) / m) < 0.02

# Variant: spalled fraction proportional to thickness of the oldest scale,
# with the strength set to put the peak at the same cycle number
B = 2 / 3 - np.pi / 8 + (S - 1) / 2
c = 1 / (4 * B * n_p ** 1.5)
thick, _, thick_left = simulate(S, lambda n: c * np.sqrt(n), 500)
pt, zt = peak_and_zero(thick)
assert thick_left[int(zt)] > 0               # original scale still present
assert abs(pt / n_p - 1) < 0.01
assert abs(zt / pt - 4 ** (2 / 3)) < 0.01


# Variant: patches chosen at random, whatever their age
def random_slope(v):
    return (np.exp(-v) / (2 * np.sqrt(v))
            - (S - 1) * np.sqrt(np.pi) / 2 * erf(np.sqrt(v)))


def random_mass(v):
    r = erf(np.sqrt(v))
    integral = (v - 0.5) * r + np.sqrt(v / np.pi) * np.exp(-v)
    return np.sqrt(np.pi) / 2 * (r - (S - 1) * integral)


u_pr = brentq(random_slope, 0.01, 2.0)
u_zr = brentq(random_mass, 0.5, 3.0)
rand, _, _ = simulate(S, lambda n: F_fine, 2000, random_choice=True)
pr, zr = peak_and_zero(rand)
assert abs(pr * F_fine / u_pr - 1) < 0.01
assert abs(zr / pr - u_zr / u_pr) < 0.02

k_si = k * 1e-6 / constants.hour
print("Inputs of the example (rough typical values)")
print(f"  k = {k:.3f} mg^2 cm^-4 h^-1 = {k_si:.2e} g^2 cm^-4 s^-1")
print(f"  F = {F:.4f} per cycle, 1/F = {1 / F:.0f} cycles, tau = {tau:.1f} h")
print(f"  oxide density = {oxide_density / 1000:.2f} g/cm^3")
print(f"  alloy density = {alloy_density / 1000:.2f} g/cm^3, "
      f"Al = {100 * al_fraction:.1f} wt%")
print(f"  D = {D_seconds:.1e} cm^2/s, "
      f"half-thickness = {10 * half_thickness:.2f} mm")
print("Mass curve: continuum formula, then simulation")
print(f"  mass unit sqrt(k tau/F) = {np.sqrt(k * tau / F):.4f} mg/cm^2")
print(f"  peak cycle = {n_p:.2f}, {peak:.2f}")
print(f"  zero cycle = {n_z:.2f}, {zero:.2f}")
print(f"  whole-cycle factor 1-FS/2 = {shift:.5f}")
print(f"  simulated ratio zero/peak = {zero / peak:.4f}")
print(f"  peak mass gain = {height:.4f}, {sim_height:.4f} mg/cm^2")
print(f"  final slope = {1000 * slope:.3f}, {1000 * sim_slope:.3f} "
      "microgram/cm^2 per cycle")
print(f"  original area left at zero = {100 * left_formula:.2f}, "
      f"{100 * original[n_int]:.2f} %")
print(f"  oldest scale thickness at zero = {thickness:.2f} micrometre")
print(f"  mass within 1% of peak: cycles {flat[0]} to {flat[-1]}")
print(f"  recovered from peak: F = {F_back:.6f}, "
      f"k = {k_back:.6f} mg^2 cm^-4 h^-1")
print("Aluminium supply at the zero crossing: formula, then simulation")
print(f"  Al consumed = {al_used:.3f}, {sim_al_used:.3f} mg/cm^2")
print(f"  Al reservoir to mid-plane = {reservoir:.1f} mg/cm^2, "
      f"used = {100 * al_used / reservoir:.2f} %")
print(f"  mean Al drop, fixed interface = {drop:.1f}, {sim_drop:.1f} mg/cm^3")
print(f"  initial Al = {al_start:.0f} mg/cm^3, "
      f"relative drop = {100 * drop / al_start:.1f} %")
print(f"  diffusion length 2 sqrt(D t) = {10 * diffusion_length:.3f} mm")
print("Ratio zero/peak for other laws: formula, then simulation")
print(f"  cubic growth, alumina: {(m + 1) / m:.4f}, {z3 / p3:.4f}")
print(f"  cubic growth, S=1.5 (simulation only): {z3_low / p3_low:.4f}")
print(f"  spall fraction ~ thickness: {4 ** (2 / 3):.4f}, {zt / pt:.4f}")
print(f"  random patches: {u_zr / u_pr:.4f}, {zr / pr:.4f}")
print(f"  random patches, continuum: peak u = {u_pr:.4f}, "
      f"zero u = {u_zr:.4f}")
print("no test failed")
```

It prints:

```
Oxide: S, peak u, ratio zero/peak by formula, by simulation
  Al2O3: 2.1243, 0.3078, 3.0000, 3.0000
  Cr2O3: 3.1666, 0.1875, 3.0000, 3.0000
  NiO: 4.6685, 0.1199, 3.0000, 3.0001
  SiO2: 1.8777, 0.3629, 3.0114, 3.0112
  model S=1.5: 1.5000, 0.5000, 3.3333, 3.3328
Inputs of the example (rough typical values)
  k = 0.010 mg^2 cm^-4 h^-1 = 2.78e-12 g^2 cm^-4 s^-1
  F = 0.0020 per cycle, 1/F = 500 cycles, tau = 1.0 h
  oxide density = 3.95 g/cm^3
  alloy density = 8.00 g/cm^3, Al = 5.0 wt%
  D = 5.0e-10 cm^2/s, half-thickness = 1.50 mm
Mass curve: continuum formula, then simulation
  mass unit sqrt(k tau/F) = 2.2361 mg/cm^2
  peak cycle = 153.91, 153.58
  zero cycle = 461.73, 460.75
  whole-cycle factor 1-FS/2 = 0.99788
  simulated ratio zero/peak = 3.0000
  peak mass gain = 0.8271, 0.8244 mg/cm^2
  final slope = -5.028, -5.028 microgram/cm^2 per cycle
  original area left at zero = 7.65, 7.80 %
  oldest scale thickness at zero = 11.56 micrometre
  mass within 1% of peak: cycles 130 to 179
  recovered from peak: F = 0.002004, k = 0.009958 mg^2 cm^-4 h^-1
Aluminium supply at the zero crossing: formula, then simulation
  Al consumed = 3.156, 3.156 mg/cm^2
  Al reservoir to mid-plane = 60.0 mg/cm^2, used = 5.26 %
  mean Al drop, fixed interface = 108.5, 108.5 mg/cm^3
  initial Al = 400 mg/cm^3, relative drop = 27.1 %
  diffusion length 2 sqrt(D t) = 0.576 mm
Ratio zero/peak for other laws: formula, then simulation
  cubic growth, alumina: 4.0000, 4.0000
  cubic growth, S=1.5 (simulation only): 4.3745
  spall fraction ~ thickness: 2.5198, 2.5213
  random patches: 3.3498, 3.3494
  random patches, continuum: peak u = 0.3502, zero u = 1.1732
no test failed
```
